# Percolation threshold of sodium bond-valence mismatch in a periodic silicate: verification in Python

```python
# Result under test: for the sodium bond-valence sum V(r) in a periodic silicate
# framework, the smallest mismatch t for which {|V-1| <= t} wraps around the cell is
#     t_star = max(0, U - 1, 1 - L),
# U = lowest level c at which {V <= c} wraps, L = highest c at which {V >= c} wraps.
# V = sum over oxygens of exp((R_ZERO - distance)/SOFTNESS).  Lengths are in nm.
# A region wraps if it holds a closed path with a nonzero winding around the cell.
# Grid thresholds come from a flood (union-find carrying cell shifts).
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.optimize import root, minimize
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.special import erfc

R_ZERO, SOFTNESS, BOND = 0.180, 0.037, 0.160   # rough typical values, nm


def first_wrap(cost):
    """Insert voxels by rising cost; return level, voxel, winding at first wrap."""
    shape, size = cost.shape, cost.size
    index = np.arange(size).reshape(shape)
    links = []
    for axis in range(3):
        for step in (1, -1):
            crossing = np.zeros(shape, dtype=int)
            face = [slice(None)] * 3
            face[axis] = -1 if step == 1 else 0
            crossing[tuple(face)] = step * 1000**axis
            links.append((np.roll(index, -step, axis).ravel().tolist(),
                          crossing.ravel().tolist()))
    parent, shift, weight = [-1] * size, [0] * size, [1] * size

    def find(node):
        trail = []
        while parent[node] != node:
            trail.append(node)
            node = parent[node]
        total = 0
        for item in reversed(trail):
            total += shift[item]
            shift[item] = total
            parent[item] = node
        return node

    flat = cost.ravel()
    for here in np.argsort(flat, kind="stable").tolist():
        parent[here] = here
        for neighbour, crossing in links:
            there = neighbour[here]
            if parent[there] < 0:
                continue
            root_a, root_b = find(here), find(there)
            gap = shift[here] + crossing[here] - shift[there]
            if root_a == root_b:
                if gap != 0:
                    winding = []
                    for _ in range(3):
                        part = (gap + 500) % 1000 - 500
                        winding.append(part)
                        gap = (gap - part) // 1000
                    return flat[here], np.unravel_index(here, shape), winding
            elif weight[root_a] >= weight[root_b]:
                parent[root_b], shift[root_b] = root_a, gap
                weight[root_a] += weight[root_b]
            else:
                parent[root_a], shift[root_a] = root_b, -gap
                weight[root_b] += weight[root_a]
    raise RuntimeError("no wrapping region")


def wraps_in_double_cell(mask):
    """Independent check: is a voxel joined to its own copy in a 2x2x2 cell?"""
    tiled = np.tile(mask, (2, 2, 2))
    index = np.arange(tiled.size).reshape(tiled.shape)
    rows, columns = [], []
    for axis in range(3):
        keep = tiled & np.roll(tiled, -1, axis)
        rows.append(index[keep])
        columns.append(np.roll(index, -1, axis)[keep])
    rows, columns = np.concatenate(rows), np.concatenate(columns)
    graph = coo_matrix((np.ones(rows.size, dtype=np.int8), (rows, columns)),
                       shape=(tiled.size, tiled.size))
    labels = connected_components(graph, directed=False)[1].reshape(tiled.shape)
    for copy in product((0, 1), repeat=3):
        if any(copy):
            move = tuple(c * n for c, n in zip(copy, mask.shape))
            if np.any(tiled & (labels == np.roll(labels, move, (0, 1, 2)))):
                return True
    return False


def check_threshold(cost, level):
    assert wraps_in_double_cell(cost <= level)
    assert not wraps_in_double_cell(cost < level)


def framework(tilt_degrees, repeat=1, twist_degrees=0.0, seed=1):
    """Corner-sharing SiO4 net; every Si-O length equals BOND."""
    rng = np.random.default_rng(seed)
    tilt = np.radians(tilt_degrees)
    squeeze = np.array([np.cos(tilt), np.cos(tilt), 1.0])
    unit = 8 * BOND / np.sqrt(3) * squeeze
    corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    corners = corners * BOND / np.sqrt(3)
    silicon, oxygen = [], []
    for block in product(range(repeat), repeat=3):
        for site in ([0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]):
            centre = (np.array(block) + np.array(site)) * unit
            silicon += [centre, centre + unit / 4]
            for corner in corners:
                middle = corner * squeeze
                side = np.sin(tilt) * np.array([-corner[1], corner[0], 0.0])
                turn = np.radians(twist_degrees) * rng.uniform(-1, 1)
                axis = middle / np.linalg.norm(middle)
                side = side * np.cos(turn) + np.cross(axis, side) * np.sin(turn)
                oxygen.append(centre + middle + side)
    return np.array(silicon), np.array(oxygen), unit * repeat


def pair_distances(first, second, cell):
    gap = first[:, None] - second[None]
    gap -= cell * np.round(gap / cell)
    return np.linalg.norm(gap, axis=2)


def density(cell, silicon_count):
    grams = silicon_count * (28.085 + 2 * 15.999) * const.atomic_mass * 1e3
    return grams / (np.prod(cell) * 1e-21)


def valence_map(oxygen, cell, count, shells, r_zero=R_ZERO):
    total = np.zeros((count,) * 3)
    for atom in oxygen:
        gaps = []
        for axis in range(3):
            gap = np.arange(count) * cell[axis] / count - atom[axis]
            gaps.append(gap - cell[axis] * np.round(gap / cell[axis]))
        for image in product(range(-shells, shells + 1), repeat=3):
            x, y, z = [(g + i * c)**2 for g, i, c in zip(gaps, image, cell)]
            distance = np.sqrt(x[:, None, None] + y[None, :, None] + z)
            total += np.exp((r_zero - distance) / SOFTNESS)
    return total


IMAGES = np.array(list(product((-1, 0, 1), repeat=3)))


def image_vectors(point, atoms, cell):
    gap = point - atoms
    gap = gap - cell * np.round(gap / cell)
    return gap[:, None] + IMAGES * cell


def valence_at(point, oxygen, cell):
    """Value, gradient and Hessian of V at one point."""
    gap = image_vectors(point, oxygen, cell).reshape(-1, 3)
    distance = np.linalg.norm(gap, axis=1)
    bond = np.exp((R_ZERO - distance) / SOFTNESS)
    unit = gap / distance[:, None]
    gradient = -(bond @ unit) / SOFTNESS
    across = bond / (SOFTNESS * distance)
    hessian = (unit * (bond / SOFTNESS**2 + across)[:, None]).T @ unit
    return bond.sum(), gradient, hessian - across.sum() * np.eye(3)


def refine_saddle(oxygen, cell, voxel, count, level):
    start = np.array(voxel) * cell / count
    found = []
    for offset in IMAGES:
        answer = root(lambda p: valence_at(p, oxygen, cell)[1],
                      start + offset * cell / count,
                      jac=lambda p: valence_at(p, oxygen, cell)[2])
        value, gradient, hessian = valence_at(answer.x, oxygen, cell)
        if (np.linalg.norm(gradient) < 1e-6
                and np.linalg.norm(answer.x - start) < 0.1
                and np.sum(np.linalg.eigvalsh(hessian) < 0) == 1):
            found.append((abs(np.log(value / level)), value, tuple(answer.x)))
    assert found, "no index-one saddle near the bottleneck voxel"
    return min(found)[1], np.array(min(found)[2])


def check_brackets(cell, count, grid_u, true_u, grid_t, true_t):
    half_edge = max(cell) / count / 2 / SOFTNESS
    half_diagonal = np.linalg.norm(cell / count) / 2 / SOFTNESS
    assert grid_u * np.exp(-half_diagonal) <= true_u * (1 + 1e-3)
    assert true_u <= grid_u * np.exp(half_edge) * (1 + 1e-3)
    assert grid_t >= grid_u - 1 - 1e-12
    assert grid_t <= (1 + true_t) * np.exp(half_diagonal) - 1 + 1e-3
    assert true_t <= (1 + grid_t) * np.exp(half_edge) - 1 + 1e-3


# Winding test: a channel touching both faces need not wrap.
channel = np.ones((6, 6, 6))
channel[0:4, 0, 0] = channel[3, 0:3, 0] = channel[3:6, 2, 0] = 0
assert first_wrap(channel)[0] == 1
channel[0, 0:3, 0] = 0
assert first_wrap(channel)[0] == 0
diagonal = np.ones((6, 6, 6))
for i in range(6):
    diagonal[i, i, 2] = diagonal[(i + 1) % 6, i, 2] = 0
level, _, winding = first_wrap(diagonal)
assert level == 0 and [abs(w) for w in winding] == [1, 1, 0]

# Field cos x + cos y + cos z has U = -1 and L = 1.
for count in (16, 32):
    wave = np.cos(2 * np.pi * np.arange(count) / count)
    field = wave[:, None, None] + wave[None, :, None] + wave
    assert abs(first_wrap(field)[0] + 1) < 1e-12
    assert abs(first_wrap(-field)[0] + 1) < 1e-12
    for target in (-1.5, 0.3, 2.0):
        expected = max(0.0, -1 - target, target - 1)
        reached = first_wrap(abs(field - target))[0]
        assert expected - 1e-12 <= reached <= expected + 3 * np.pi / count

print(f"R0 {R_ZERO:.3f} nm, b {SOFTNESS:.3f} nm, Si-O length {BOND:.3f} nm")
print("Ordered framework, saddle-refined U:")
ordered_u = {}
for tilt in (0, 10, 20, 30):
    silicon, oxygen, cell = framework(tilt)
    field = valence_map(oxygen, cell, 24, 1)
    grid_u, voxel, _ = first_wrap(field)
    ordered_u[tilt], saddle = refine_saddle(oxygen, cell, voxel, 24, grid_u)
    print(f" tilt {tilt:2d} deg: a {cell[0]:.4f} nm, c {cell[2]:.4f} nm, density "
          f"{density(cell, 8):.3f} g/cm3, U {ordered_u[tilt]:.4f}, "
          f"t* {max(0, ordered_u[tilt] - 1):.4f}")
critical = R_ZERO - SOFTNESS * np.log(grid_u)
shifted = valence_map(oxygen, cell, 24, 1, critical)
assert abs(first_wrap(shifted)[0] - 1) < 1e-9
mismatch = abs(field - 1)
check_threshold(mismatch, first_wrap(mismatch)[0])

print("Grid convergence (t_h from band flood, U_h from one-sided flood):")
for tilt in (0, 30):
    _, oxygen, cell = framework(tilt)
    for count in (12, 18, 24, 36):
        field = valence_map(oxygen, cell, count, 1)
        grid_u, grid_l = first_wrap(field)[0], -first_wrap(-field)[0]
        grid_t = first_wrap(abs(field - 1))[0]
        true_t = max(0.0, ordered_u[tilt] - 1)
        check_brackets(cell, count, grid_u, ordered_u[tilt], grid_t, true_t)
        print(f" tilt {tilt:2d} deg, {count} voxels/edge, h {max(cell)/count:.4f} nm:"
              f" t_h {grid_t:.4f}, U_h {grid_u:.4f}, L_h {grid_l:.3f}")
    assert grid_l * np.exp(-max(cell) / count / 2 / SOFTNESS) > 1

# Disordered main cell.  The saddle refined here limits the paths along x (V = 1.182).
# The lowest wrapping path runs along y, which gives U = 1.180 and t_star = 0.180.
tilt, twist = 20, 30
silicon, oxygen, cell = framework(tilt, 2, twist)
bonds = pair_distances(silicon, oxygen, cell)
near = bonds < 1.2 * BOND
assert np.all(near.sum(axis=1) == 4) and np.all(near.sum(axis=0) == 2)
assert np.allclose(bonds[near], BOND, atol=1e-12)
oxygen_pairs = pair_distances(oxygen, oxygen, cell) + 9 * np.eye(len(oxygen))
print(f"Main cell: {len(silicon)} Si, {len(oxygen)} O, tilt {tilt} deg, "
      f"random turn up to {twist} deg")
print(f" edges {cell[0]:.4f} x {cell[1]:.4f} x {cell[2]:.4f} nm, density "
      f"{density(cell, len(silicon)):.3f} g/cm3")
print(f" shortest O-O distance {oxygen_pairs.min():.4f} nm")
results = []
for count in (40, 56):
    field = valence_map(oxygen, cell, count, 0)
    grid_u, voxel, winding = first_wrap(field)
    true_u, saddle = refine_saddle(oxygen, cell, voxel, count, grid_u)
    grid_t = first_wrap(abs(field - 1))[0]
    results.append((count, field, grid_u, grid_t))
    print(f" {count} voxels/edge: U_h {grid_u:.4f}, refined x-path saddle {true_u:.5f}, "
          f"t_h {grid_t:.4f}, winding {winding}")
    if count == 40:
        check_threshold(field, grid_u)
grid_l = -first_wrap(-field)[0]
lower_l = grid_l * np.exp(-max(cell) / count / 2 / SOFTNESS)
assert lower_l > 1
true_t = max(0.0, true_u - 1)
for count, field, grid_u, grid_t in results:
    check_brackets(cell, count, grid_u, true_u, grid_t, true_t)
half_edge = max(cell) / count / 2 / SOFTNESS
half_diagonal = np.linalg.norm(cell / count) / 2 / SOFTNESS
print(f" strict bracket for U: {grid_u*np.exp(-half_diagonal):.4f} to "
      f"{grid_u*np.exp(half_edge):.4f}")
print(f" L_h {grid_l:.3f}, strict lower bound for L {lower_l:.3f}")
print(f" continuum threshold for paths along x {true_t:.5f} (valence units)")
print(f" R0 that brings the x-path saddle to V = 1: {R_ZERO - SOFTNESS*np.log(true_u):.5f} nm")

# Explicit sums and finite differences against the map and the derivatives.
for voxel in ((3, 7, 11), (20, 31, 44)):
    point = np.array(voxel) * cell / count
    value, gradient, hessian = valence_at(point, oxygen, cell)
    assert abs(value - field[voxel]) < 2e-3       # distant images left out of map
    assert np.linalg.norm(gradient) <= value / SOFTNESS
    for axis in range(3):
        step = np.eye(3)[axis] * 1e-5
        plus, minus = [valence_at(point + s * step, oxygen, cell) for s in (1, -1)]
        slope = (plus[0] - minus[0]) / 2e-5
        curve = (plus[1] - minus[1]) / 2e-5
        assert abs(slope - gradient[axis]) < 1e-4 * (1 + value / SOFTNESS)
        assert np.allclose(curve, hessian[axis], atol=1e-3 * value / SOFTNESS**2)

# Cavities on the two sides of the bottleneck.
unstable = np.linalg.eigh(valence_at(saddle, oxygen, cell)[2])[1][:, 0]
cavities = []
for sign in (-1, 1):
    def log_valence(point):
        value, gradient, _ = valence_at(point, oxygen, cell)
        return np.log(value), gradient / value
    cavity = minimize(log_valence, saddle + sign * 0.02 * unstable, jac=True).x
    cavities.append(cavity)
    assert valence_at(cavity, oxygen, cell)[0] < true_u
cavity_values = [valence_at(c, oxygen, cell)[0] for c in cavities]
print(f" V in the two adjoining cavities: {cavity_values[0]:.4f}, {cavity_values[1]:.4f}")


def electrostatic_energy(point, splitting):
    """Ewald energy in eV of a unit charge; rough charges Si +2.4, O -1.2."""
    atoms = np.concatenate([silicon, oxygen])
    charge = np.concatenate([np.full(len(silicon), 2.4), np.full(len(oxygen), -1.2)])
    distance = np.linalg.norm(image_vectors(point, atoms, cell), axis=2)
    near_part = np.sum(charge[:, None] * erfc(splitting * distance) / distance)
    modes = np.array([m for m in product(range(-10, 11), repeat=3) if any(m)])
    waves = 2 * np.pi * modes / cell
    square = np.sum(waves**2, axis=1)
    structure = np.cos(waves @ (point - atoms).T) @ charge
    far_part = np.sum(np.exp(-square / (4 * splitting**2)) / square * structure)
    far_part *= 4 * np.pi / np.prod(cell)
    return const.e / (4 * np.pi * const.epsilon_0) * 1e9 * (near_part + far_part)


temperature, applied_field = 450.0, 1.0          # K, MV/cm
vibration = 0.010                                # nm per axis, rough
print(f"Neglected effects at {temperature:.0f} K and {applied_field:.1f} MV/cm:")
for number, cavity in enumerate(cavities, 1):
    steps = [electrostatic_energy(saddle, s) - electrostatic_energy(cavity, s)
             for s in (5.0, 6.0)]
    assert abs(steps[0] - steps[1]) < 2e-3
    print(f" rigid-ion electrostatic step, cavity {number} to bottleneck: {steps[1]:.3f} eV")
rng = np.random.default_rng(7)
gap = saddle - oxygen
gap -= cell * np.round(gap / cell)
moved = gap + rng.normal(0, vibration, (3000,) + gap.shape)
samples = np.exp((R_ZERO - np.linalg.norm(moved, axis=2)) / SOFTNESS).sum(axis=1)
print(f" oxygen vibration {vibration:.3f} nm/axis: V at bottleneck "
      f"{samples.mean():.3f} mean, {samples.std():.3f} spread")
print(f" nearest Si to bottleneck: "
      f"{pair_distances(saddle[None], silicon, cell).min():.4f} nm")
wall = np.argwhere(abs(field - 1) < 0.05) * cell / count
print(f" nearest Si to the wall |V-1| < 0.05: "
      f"{pair_distances(wall, silicon, cell).min():.4f} nm")
thermal = const.k * temperature / const.e
print(f" thermal energy {thermal:.4f} eV")
print(f" field energy across the {cell[2]:.3f} nm edge: "
      f"{applied_field*1e8*cell[2]*1e-9:.4f} eV")
wavelength = const.h / np.sqrt(2 * np.pi * 22.990 * const.atomic_mass
                               * const.k * temperature) * 1e9
print(f" thermal wavelength of Na: {wavelength:.4f} nm")
print("verified")
```

Running it gives:

```
R0 0.180 nm, b 0.037 nm, Si-O length 0.160 nm
Ordered framework, saddle-refined U:
 tilt  0 deg: a 0.7390 nm, c 0.7390 nm, density 1.978 g/cm3, U 0.7107, t* 0.0000
 tilt 10 deg: a 0.7278 nm, c 0.7390 nm, density 2.039 g/cm3, U 0.8200, t* 0.0000
 tilt 20 deg: a 0.6944 nm, c 0.7390 nm, density 2.240 g/cm3, U 1.2148, t* 0.2148
 tilt 30 deg: a 0.6400 nm, c 0.7390 nm, density 2.637 g/cm3, U 2.1234, t* 1.1234
Grid convergence (t_h from band flood, U_h from one-sided flood):
 tilt  0 deg, 12 voxels/edge, h 0.0616 nm: t_h 0.3662, U_h 0.9936, L_h 8.041
 tilt  0 deg, 18 voxels/edge, h 0.0411 nm: t_h 0.2229, U_h 0.8365, L_h 7.591
 tilt  0 deg, 24 voxels/edge, h 0.0308 nm: t_h 0.1910, U_h 0.7703, L_h 8.224
 tilt  0 deg, 36 voxels/edge, h 0.0205 nm: t_h 0.1089, U_h 0.7404, L_h 8.280
 tilt 30 deg, 12 voxels/edge, h 0.0616 nm: t_h 1.4355, U_h 2.4355, L_h 8.241
 tilt 30 deg, 18 voxels/edge, h 0.0411 nm: t_h 1.2776, U_h 2.2776, L_h 8.429
 tilt 30 deg, 24 voxels/edge, h 0.0308 nm: t_h 1.2018, U_h 2.2018, L_h 8.404
 tilt 30 deg, 36 voxels/edge, h 0.0205 nm: t_h 1.1567, U_h 2.1567, L_h 8.434
Main cell: 64 Si, 128 O, tilt 20 deg, random turn up to 30 deg
 edges 1.3889 x 1.3889 x 1.4780 nm, density 2.240 g/cm3
 shortest O-O distance 0.2390 nm
 40 voxels/edge: U_h 1.2361, refined x-path saddle 1.18171, t_h 0.2361, winding [1, 0, 0]
 56 voxels/edge: U_h 1.2116, refined x-path saddle 1.18171, t_h 0.2116, winding [1, 0, 0]
 strict bracket for U: 0.6695 to 1.7308
 L_h 8.724, strict lower bound for L 6.107
 continuum threshold for paths along x 0.18171 (valence units)
 R0 that brings the x-path saddle to V = 1: 0.17382 nm
 V in the two adjoining cavities: 0.7077, 0.7212
Neglected effects at 450 K and 1.0 MV/cm:
 rigid-ion electrostatic step, cavity 1 to bottleneck: -0.238 eV
 rigid-ion electrostatic step, cavity 2 to bottleneck: 0.017 eV
 oxygen vibration 0.010 nm/axis: V at bottleneck 1.214 mean, 0.148 spread
 nearest Si to bottleneck: 0.2732 nm
 nearest Si to the wall |V-1| < 0.05: 0.2206 nm
 thermal energy 0.0388 eV
 field energy across the 1.478 nm edge: 0.1478 eV
 thermal wavelength of Na: 0.0172 nm
verified
```
